# Band slope and momentum with a d-wave well in GaAs

## Problem

A local empirical pseudopotential for GaAs is extended by a square well that acts on the $l=2$ part of the wave about each atom. In atomic units, without spin,

$$H=\frac{p^2}{2}+V_{\rm loc}(\mathbf r)+V_d,\qquad V_d=\sum_j A_j\,\theta(R-|\mathbf r-\boldsymbol\tau_j|)\,P_2^{(j)},$$

where $P_2^{(j)}$ projects on $l=2$ about atom $j$. "Square well" names the radial shape; $A_j>0$ is repulsive. The strengths do not depend on energy.

Ga sits at $+\boldsymbol\tau$ and As at $-\boldsymbol\tau$, with $\boldsymbol\tau=a(1,1,1)/8$, and

$$V_{\rm loc}(\mathbf G)=V_S\cos(\mathbf G\cdot\boldsymbol\tau)-iV_A\sin(\mathbf G\cdot\boldsymbol\tau),$$

where $V_S$ is half the sum and $V_A$ half the difference (Ga minus As) of the atomic form factors. The data are:

- $a=5.65$ Å. The form factors are the Cohen–Bergstresser set rounded to 0.01 eV: $V_S=-3.13,\ 0.14,\ 0.82$ eV at $|\mathbf G|^2=3,8,11$ and $V_A=0.95,\ 0.68,\ 0.14$ eV at $3,4,11$, in units of $(2\pi/a)^2$.
- $R=1.2$ Å, with rough, round strengths $A_{\rm Ga}=2$ eV and $A_{\rm As}=8$ eV.
- 137 plane waves, $|\mathbf G|^2\le 24$ in the same units.

(a) Find the relation between $\nabla_{\mathbf k}E$ and $\langle\mathbf p\rangle$ for a nondegenerate band.

(b) Evaluate the difference in plane waves and, separately, in real space.

(c) Compare both with the numerical slope at $\mathbf k=0.1\,(2\pi/a)$ along [100].

(d) Find what the well does to the conduction edge at $\Gamma$ and to its mass.

(e) Compare the mismatch with effects that the model omits.

## Solution

### (a) The slope is the mean velocity

Write $\psi=e^{i\mathbf k\cdot\mathbf r}u$, with $u$ periodic and normalized over one cell. Then $H_{\mathbf k}u=Eu$ with $H_{\mathbf k}=e^{-i\mathbf k\cdot\mathbf r}He^{i\mathbf k\cdot\mathbf r}$, and differentiating both exponentials gives

$$\nabla_{\mathbf k}H_{\mathbf k}=e^{-i\mathbf k\cdot\mathbf r}(-i\mathbf rH+iH\mathbf r)e^{i\mathbf k\cdot\mathbf r}=e^{-i\mathbf k\cdot\mathbf r}\,i[H,\mathbf r]\,e^{i\mathbf k\cdot\mathbf r}.$$

In the derivative of $E=\langle u|H_{\mathbf k}|u\rangle$, the terms that differentiate $u$ add up to $E\,\nabla_{\mathbf k}\langle u|u\rangle=0$. Hence $\nabla_{\mathbf k}E=\langle\psi|i[H,\mathbf r]|\psi\rangle$.

Since $[p^2/2,r_\alpha]=-ip_\alpha$, the kinetic term gives $i(-ip_\alpha)=p_\alpha$. The local potential commutes with $\mathbf r$. What remains is

$$\boxed{\nabla_{\mathbf k}E-\langle\mathbf p\rangle=i\langle[V_d,\mathbf r]\rangle=-i\langle[\mathbf r,V_d]\rangle.}$$

The mean of $\mathbf r$ itself is undefined in a Bloch state, but the commutator is harmless. Shifting $\mathbf r$ by a constant leaves it unchanged, so each atom may use its own origin, and each term vanishes outside its sphere.

Two conditions matter. In a degenerate set, the slopes along a direction are the eigenvalues of that velocity component within the set; the upper valence pair along [100] is therefore left out below. If the strengths depended on energy, differentiating $E=\langle H_{\mathbf k}(E)\rangle$ would give $(1-\langle\partial V_d/\partial E\rangle)\nabla_{\mathbf k}E=\langle\nabla_{\mathbf k}H_{\mathbf k}\rangle$, with the last derivative at fixed $E$, and the boxed relation would fail.

### (b) Plane waves

Let $\mathbf K=\mathbf k+\mathbf G$ and $\mathbf K'=\mathbf k+\mathbf G'$, with $\gamma$ the angle between them. Put $\mathbf r=\boldsymbol\tau_j+\mathbf s$. The site contributes the phase $e^{-i(\mathbf G-\mathbf G')\cdot\boldsymbol\tau_j}$. The $l=2$ part of $e^{i\mathbf K'\cdot\mathbf s}$ is $-5j_2(K's)P_2(\hat{\mathbf K}'\cdot\hat{\mathbf s})$, and likewise for the conjugate wave. With

$$\int P_2(\hat{\mathbf K}\cdot\hat{\mathbf s})P_2(\hat{\mathbf K}'\cdot\hat{\mathbf s})\,d\hat{\mathbf s}=\frac{4\pi}{5}P_2(\cos\gamma),$$

the prefactor is $25\times4\pi/5=20\pi$, so that

$$V_d(\mathbf K,\mathbf K')=\frac{20\pi}{\Omega}S\,P_2(\cos\gamma)\,F(K,K'),$$

$$S=\sum_jA_je^{-i(\mathbf G-\mathbf G')\cdot\boldsymbol\tau_j},\qquad F=\int_0^R r^2j_2(Kr)j_2(K'r)\,dr,\qquad \Omega=a^3/4.$$

For $F$, let $f=j_2(Kr)$ and $g=j_2(K'r)$. They obey $(r^2f')'+(K^2r^2-6)f=0$ and the same equation with $K'$. Multiply the first by $g$, the second by $f$, subtract and integrate:

$$(K^2-K'^2)F=R^2\,[fg'-gf']_{r=R}.$$

From $j_2'(x)=2j_2(x)/x-j_3(x)$ we have $f'(R)=2f/R-Kj_3(KR)$. The $2/R$ terms cancel, leaving

$$F=\frac{R^2}{K^2-K'^2}\left[Kj_3(KR)j_2(K'R)-K'j_3(K'R)j_2(KR)\right].$$

For $K'\to K$, set $x=KR$ and differentiate numerator and denominator with respect to $x$ at fixed $K'$. Using $(xj_3)'=xj_2-3j_3$ and $j_2'=j_1-3j_2/x$, the numerator becomes $x(j_2^2-j_1j_3)$ and the denominator $2x$. Thus $F(K,K)=\tfrac12R^3(j_2^2-j_1j_3)$ at argument $KR$.

Now the commutator. About one atom, $\mathbf s\,e^{i\mathbf K'\cdot\mathbf s}=-i\nabla_{\mathbf K'}e^{i\mathbf K'\cdot\mathbf s}$, so $iV_d\mathbf s$ yields $\nabla_{\mathbf K'}$. On the left, $e^{-i\mathbf K\cdot\mathbf s}\mathbf s=i\nabla_{\mathbf K}e^{-i\mathbf K\cdot\mathbf s}$, so $-i\mathbf sV_d$ yields $\nabla_{\mathbf K}$. Hence $i[V_d,\mathbf r]$ has the matrix $(\nabla_{\mathbf K}+\nabla_{\mathbf K'})V_d$ with $S$ held fixed. With $c=\cos\gamma$, $P_2'(c)=3c$, $\nabla_{\mathbf K}c=(\hat{\mathbf K}'-c\hat{\mathbf K})/K$ and

$$D(K,K')=\frac{\partial F}{\partial K}=\int_0^Rr^3j_2'(Kr)j_2(K'r)\,dr,$$

this matrix is

$$\frac{20\pi S}{\Omega}\left\{3cF\left[\frac{\hat{\mathbf K}'-c\hat{\mathbf K}}{K}+\frac{\hat{\mathbf K}-c\hat{\mathbf K}'}{K'}\right]+P_2(c)\left[\hat{\mathbf K}D(K,K')+\hat{\mathbf K}'D(K',K)\right]\right\}.$$

It is also the $\mathbf k$ derivative of the finite matrix $V_d(\mathbf k+\mathbf G,\mathbf k+\mathbf G')$. The relation in (a) therefore holds in a truncated basis too, provided the same $\mathbf G$ vectors are kept while $\mathbf k$ moves. If they are reselected by $|\mathbf k+\mathbf G|$, the energy can jump and the numerical slope loses its meaning.

**Small well.** If $KR$ and $K'R$ are small, $j_2(x)\simeq x^2/15$ gives $F\simeq K^2K'^2R^7/1575$. At fixed strength the matrix elements then fall as $R^7$. The example is outside this limit: for $\mathbf G=(1,1,1)2\pi/a$, $|\mathbf G|R=\sqrt3\times1.112\times1.2=2.3$.

### (b) Real space

For one atom let $\psi_d=P_2\psi$. Inside the sphere,

$$i\langle V_d\mathbf s-\mathbf sV_d\rangle=iA\left[\int\psi_d^*\mathbf s\psi-\int\psi^*\mathbf s\psi_d\right].$$

The second integral is the conjugate of the first, and $i(z-z^*)=-2\,\mathrm{Im}\,z$. Therefore

$$i\langle[V_d,\mathbf r]\rangle=-2\sum_jA_j\,\mathrm{Im}\int_{s<R}\psi_d^*\,\mathbf s\,\psi\,d^3s .$$

The vector $\mathbf s$ has $l=1$. Acting on a component $l$ it produces $l\pm1$, so only the p and f parts of $\psi$ contribute. The mismatch measures interference between the d wave, which feels the well, and its neighbours, which do not. If $\psi$ can be made real in the sphere by a constant phase, the term is zero.

### (c) Numbers

The slopes come from five-point differences of the eigenvalues, with step $10^{-3}$ inverse bohr and fixed $\mathbf G$ vectors. At $k=0.1112$ Å$^{-1}$, in eV Å:

| Band | Slope | $\langle p_x\rangle$ | Difference |
|---|---:|---:|---:|
| lowest valence | 0.6060 | 0.6040 | 0.0019 |
| light valence | −7.0076 | −6.9934 | −0.0142 |
| conduction | 7.2884 | 7.3259 | −0.0375 |

For the conduction band the subtraction is $7.2884-7.3259=-0.0375$ eV Å, or $-0.5$ percent of the slope. The plane-wave commutator and the sphere integral each give $-0.0375$ eV Å. Over the three bands, slope minus $\langle p_x\rangle$ departs from the sphere integral by at most $9\times10^{-8}$ eV Å. As a test without the help of symmetry, all three components were compared with the plane-wave formula for the five lowest bands at $\mathbf k=(0.30,0.17,0.08)\,2\pi/a$; the largest error was $6\times10^{-8}$ eV Å. The conduction slope corresponds to $1.107\times10^6$ m/s and its mismatch to $-5.7\times10^3$ m/s.

The partial waves show how the size arises. In the conduction band the d–p and d–f terms are $-0.0181$ and $-0.0194$ eV Å and add. In the light valence band they are $-0.0292$ and $+0.0150$ eV Å and partly cancel, so a small mismatch need not mean small partial terms. By site, the conduction mismatch is $-0.0121$ from Ga and $-0.0254$ from As. The As well is four times stronger but contributes about twice as much; per unit strength, the interference integral is thus about twice as large on Ga.

The mismatch is not the whole change of slope caused by the well. At the same $\mathbf k$ and with the same local potential, the conduction slope without the well is 6.9356 eV Å. The well adds

$$7.28841-6.93555=0.35286=\underbrace{0.39036}_{\text{change of }\langle p_x\rangle}+\underbrace{(-0.03750)}_{\text{commutator}}\ \text{eV Å}.$$

The altered state alone would give more than the whole change; the commutator takes about a tenth of it back.

**Weak well.** As $A_j\to0$ the state tends to that of the local potential, so the mismatch becomes linear in a common scale of the strengths. At scales 0.25, 0.5 and 1 the conduction mismatch is $-0.0103$, $-0.0199$ and $-0.0375$ eV Å. Strict proportionality from the first value would give $-0.0413$ at full strength; the shortfall is due to the change of the state with the well, since the commutator matrix itself is proportional to the scale.

### (d) The conduction edge and its mass

The conduction edge at $\Gamma$ is a $\Gamma_1$ state, unchanged by the tetrahedral operations about either atom. Such a state has no d part. Twofold rotations about the cubic axes reverse two of $xy,yz,zx$ at a time and so exclude all three. Threefold rotations permute $x^2,y^2,z^2$, so an invariant combination must be $x^2+y^2+z^2$, which has $l=0$. Thus $V_d\psi=0$, and neither the state nor its energy changes.

The numbers agree: the edge moves by $2\times10^{-13}$ eV, which is rounding error, while the valence top rises by 0.252 eV. The gap falls from 1.443 to 1.191 eV.

The mass does change, because away from $\Gamma$ the state acquires a d part. The band curvature gives 0.0735 electron masses without the well and 0.0617 with it, a fall of 16 percent. The smaller gap accounts for almost all of it: keeping the momentum matrix elements of the local potential and changing only the energy denominator of the three valence-top states from 1.443 to 1.191 eV already gives 0.06145. Expand $H_{\mathbf k}$ to second order in $k$ along $x$, with $v=p_x+i[V_d,x]$ taken at $\Gamma$:

$$H_k=H_0+kv+\frac{k^2}{2}\left(1+\frac{\partial^2V_d}{\partial k^2}\right)+\dots$$

The linear energy term vanishes because $E(k)=E(-k)$ and the level is nondegenerate. Second-order perturbation theory adds $k^2\sum_m|v_{mc}|^2/(E_c-E_m)$. Equating the total to $k^2/2m^*$,

$$\frac1{m^*}=1+\left\langle\frac{\partial^2V_d}{\partial k^2}\right\rangle+2\sum_{m\ne c}\frac{|v_{mc}|^2}{E_c-E_m}.$$

This sum gives $m^*=0.06170$ electron masses, as does the band curvature. Using bare $p_x$ and omitting the second-derivative term gives 0.06137, which is 0.5 percent too low. In inverse masses the error is $1/0.061373-1/0.061696=0.085$. The second-derivative term is only 0.0008, so nearly all of the error lies in the interband matrix elements.

The bare-$p$ sum is also not the derivative of $\langle p_x\rangle$. The first-order change of the state contains $v_{mc}$, so that

$$\frac{d\langle p_x\rangle}{dk}=1+2\,\mathrm{Re}\sum_{m\ne c}\frac{p_{cm}v_{mc}}{E_c-E_m},$$

with one factor of each kind. The half percent found here and the half percent in (c) are therefore different quantities.

### (e) Omitted effects and the real material

**Spin–orbit coupling.** A p-wave spin–orbit well of the same radius, equal on both atoms, was set to a rough valence splitting of 0.34 eV. At the same $\mathbf k$ it changes the conduction slope by 0.006 eV Å, less than the mismatch. This smallness is particular to this $\mathbf k$, which lies near a sign change of the shift. At $0.02$ and $0.05\,(2\pi/a)$ the change is about $+0.04$ eV Å, larger than the mismatch there ($-0.007$ and $-0.018$ eV Å), and at $0.2\,(2\pi/a)$ it is $-0.011$ eV Å. The slope of the second valence level, counted from below, changes by 0.84 eV Å, about sixty times the mismatch of the spinless light valence band. With spin–orbit coupling this level starts from the split-off level at $\Gamma$, although at this $\mathbf k$ its orbital character is mostly that of the spinless light band. The band that starts as the light hole has a slope of −2.60 eV Å here. The spinless light-valence slope of −7.01 eV Å is therefore not an estimate of the light-hole slope in GaAs. The added well is itself nonlocal and brings its own commutator.

**Warming.** A rough gap reduction of 0.1 eV was represented by changing $V_S$ at $|\mathbf G|^2=3$, scaling linearly from a 0.02 eV change of that form factor. This linear estimate raises the conduction slope by 0.086 eV Å, or 1.2 percent, more than twice the size of the mismatch. Reducing the gap by the full 0.1 eV in this way takes a change of −0.47 eV in the form factor and raises the slope by 0.095 eV Å. The procedure imitates only the change of gap, not the lattice vibrations and expansion that cause it. It strengthens the form factor, whereas thermal vibration by itself would weaken it. The result depends on the route: the same 0.1 eV reduction obtained through $V_S$ at $|\mathbf G|^2=8$ or $11$ raises the slope by 0.145 eV Å, and a Debye–Waller weakening of all local form factors raises it by about 0.15 eV Å per 0.1 eV of gap reduction.

**Basis size.** With 387 plane waves the conduction slope is 7.2867 eV Å and its mismatch $-0.0371$ eV Å. The mismatch has changed by 1 percent, although the relation between slope and commutator holds in either basis. The gap with the well rises by 0.001 eV and the conduction mass by 0.00003 electron masses, so the last digits quoted for them belong to the smaller basis. The same holds for other values: the light-valence slope moves to −7.0098 eV Å and its mismatch to −0.0144 eV Å, and without the well the gap becomes 1.444 eV, the mass 0.0736 and the conduction slope 6.9339 eV Å. Going on to 1067 plane waves moves the gap with the well and the conduction slope by a further 0.0002 in these units.

Real GaAs has a room-temperature gap of roughly 1.4 eV, so the model's 1.19 eV is low. The measured conduction mass is roughly 0.067 electron masses at low temperature and somewhat smaller at room temperature; the model's 0.062 lies below the low-temperature value. The local form factors were kept fixed when the well was added, and this lowered the gap by 0.25 eV; a practical fit would readjust them. The velocity in (c) belongs to one Bloch state and is not a device drift velocity. Many-body energy dependence is also left out, and its effect has not been estimated here.

For these strengths the commutator is a half-percent correction to the conduction slope at the $\mathbf k$ of (c), less than half the slope change found above for a gap change of 0.1 eV. The fraction depends on $\mathbf k$: along [100] it grows from 0.26 percent near $\Gamma$ to 1.2 percent at $0.2\,(2\pi/a)$. It is still needed for consistency within the model: velocities and masses computed from matrix elements agree with the bands when $\mathbf p+i[V_d,\mathbf r]$ is used and, for masses, the second-derivative term in (d) is included. The numerical output below lists the remaining values.

## Calculated quantities

```
lattice constant 5.65 angstrom; well radius 1.20 angstrom
symmetric form factors (eV), |G|^2 = 3, 8, 11: -3.13 0.14 0.82
antisymmetric form factors (eV), |G|^2 = 3, 4, 11: 0.95 0.68 0.14
d-well strength: Ga 2.0 eV, As 8.0 eV
plane waves 137; k along [100] = 0.11121 1/angstrom
gap at Gamma: local 1.4432 eV, with well 1.1912 eV
shift at Gamma: valence top 0.2520 eV, conduction edge 1.8e-13 eV
lowest valence, eV angstrom: slope 0.60595, <p> 0.60403, mismatch 0.00192
  commutator, eV angstrom: reciprocal 0.00192, real space 0.00192
  shares, eV angstrom: d-p 0.00006, d-f 0.00187; Ga 0.00102, As 0.00091
  local-only slope 0.60033; change of <p> 0.00370 eV angstrom
  mismatch / slope = 0.318 percent
light valence, eV angstrom: slope -7.00760, <p> -6.99342, mismatch -0.01418
  commutator, eV angstrom: reciprocal -0.01418, real space -0.01418
  shares, eV angstrom: d-p -0.02916, d-f 0.01498; Ga -0.00117, As -0.01301
  local-only slope -6.59257; change of <p> -0.40085 eV angstrom
  mismatch / slope = 0.202 percent
conduction, eV angstrom: slope 7.28841, <p> 7.32591, mismatch -0.03750
  commutator, eV angstrom: reciprocal -0.03750, real space -0.03750
  shares, eV angstrom: d-p -0.01807, d-f -0.01943; Ga -0.01208, As -0.02542
  local-only slope 6.93555; change of <p> 0.39036 eV angstrom
  mismatch / slope = -0.515 percent
largest slope vs real-space commutator error 9.0e-08 eV angstrom
conduction velocity 1.1073e+06 m/s; mismatch -5.698e+03 m/s
low-symmetry k, 5 bands, 3 components: largest error 5.6e-08 eV angstrom
well scale 0.25: mismatch light valence -0.00456, conduction -0.01032 eV angstrom
well scale 0.50: mismatch light valence -0.00837, conduction -0.01994 eV angstrom
well scale 1.00: mismatch light valence -0.01418, conduction -0.03750 eV angstrom
conduction mass (electron masses): band curvature 0.061696, full sum 0.061696
  mass from bare-p sum 0.061373 electron masses; <d2V_d/dk2> = 0.00081 (dimensionless)
neglected spin-orbit: model splitting 0.3400 eV (rough input)
  slope change: conduction 0.0055, second valence level 0.8383 eV angstrom
neglected warming: gap change -0.1 eV (rough input) changes conduction slope by 0.0859 eV angstrom
larger basis: 387 plane waves
  light valence: slope -7.00984, mismatch -0.01441 eV angstrom
  conduction: slope 7.28669, mismatch -0.03710 eV angstrom
```
